\section*{The Classical Capture Barrier for Two Equally Curved Parabolas}

\section{The form of the barrier}

A barrier fixed by two static energy curves can depend on their stiffness, their separation and their energy offset, but not on the nuclear mass or on Planck's constant. Let a defect and a carrier have the energies
\begin{align}
E_i(x)&=\Delta E+\tfrac12 kx^2, \label{eq:Ei}\\
E_f(x)&=\tfrac12 k(x-d)^2, \label{eq:Ef}
\end{align}
with the carrier free in state $i$ and captured in state $f$. The configuration coordinate $x$ describes the displacement of the surrounding atoms. The force constant satisfies $k>0$, and $d\neq0$ separates the minima; we choose the direction of $x$ so that $d>0$. The transition energy $\Delta E$ is the energy of the initial minimum above the final one.

The energies that can be formed from these parameters are $\Delta E$ and $kd^2$. We define the relaxation energy of one state as
\begin{equation}
\lambda=\tfrac12kd^2. \label{eq:lambda}
\end{equation}
It is the energy released in state $f$ when the atoms move from $x=0$ to $x=d$. The capture barrier $E_b$, measured from the minimum of $E_i$, must therefore have the form
\begin{equation}
E_b=\lambda F(u),\qquad u=\Delta E/\lambda. \label{eq:scaling}
\end{equation}

Equal curvature and reflection symmetry determine $F$. The quadratic terms cancel in $E_i-E_f$, so the crossing position is linear in $\Delta E$. Its height above the initial minimum is quadratic in that position, and hence $F(u)=au^2+bu+c$. The reflection $x\to d-x$ exchanges the two wells, so the reverse process is the same problem with $\Delta E\to-\Delta E$. Both barriers end at the same crossing, which requires
\begin{equation}
\lambda F(-u)=\lambda F(u)+\Delta E
\quad\Longrightarrow\quad F(-u)-F(u)=u. \label{eq:symmetry}
\end{equation}
The left side equals $-2bu$, so $b=-1/2$. At $\Delta E=\lambda$ the curves meet at $x=0$, because $E_i(0)=\Delta E$ and $E_f(0)=\lambda$. Thus $F(1)=0$. Since the barrier cannot be negative, this zero is a minimum, and $F'(1)=2a+b=0$ gives $a=1/4$. Finally $F(1)=0$ gives $c=1/4$, so $F(u)=(1-u)^2/4$.

\section{Direct derivation from the crossing}

The same result follows from the crossing itself, which also shows where it lies. Expanding the square in Eq.~\eqref{eq:Ef} and subtracting it from Eq.~\eqref{eq:Ei} gives
\begin{align}
E_i-E_f
&=\Delta E+\tfrac12kx^2-\tfrac12k(x^2-2dx+d^2)\nonumber\\
&=\Delta E-\lambda+kdx. \label{eq:gap}
\end{align}
This gap is a straight line with nonzero slope, so there is one crossing. Setting it to zero yields
\begin{equation}
x_c=\frac{\lambda-\Delta E}{kd}. \label{eq:xc}
\end{equation}
The barrier is the elastic energy needed to reach $x_c$ in the initial state:
\begin{equation}
E_b=\frac12kx_c^2
=\frac{(\lambda-\Delta E)^2}{2kd^2}
=\frac{(\lambda-\Delta E)^2}{4\lambda}. \label{eq:barrier}
\end{equation}
The last step uses $kd^2=2\lambda$ from Eq.~\eqref{eq:lambda}. The whole difference is squared.

The reverse barrier, measured from the captured minimum at zero energy, is the full height of the crossing:
\begin{align}
E_r=E_b+\Delta E
&=\frac{\lambda^2-2\lambda\Delta E+\Delta E^2+4\lambda\Delta E}{4\lambda}\nonumber\\
&=\frac{(\lambda+\Delta E)^2}{4\lambda}. \label{eq:reverse}
\end{align}

The energy $\Delta E$ must not be replaced by a vertical energy, which is a difference at fixed atomic positions. Equation~\eqref{eq:gap} gives
\begin{equation}
(E_i-E_f)_{x=0}=\Delta E-\lambda,\qquad
(E_i-E_f)_{x=d}=\Delta E+\lambda. \label{eq:vertical}
\end{equation}
The two vertical energies differ by $2\lambda$, the sum of the relaxations in both states. The $\lambda$ in Eq.~\eqref{eq:barrier} is half of that difference.

\subsection*{Position of the crossing}

For $-\lambda<\Delta E<\lambda$, Eq.~\eqref{eq:xc} gives $0<x_c<d$, and the crossing lies between the minima. At $\Delta E=0$ the barrier is $\lambda/4$. It falls as $\Delta E$ rises and vanishes at $\Delta E=\lambda$, where the final curve passes through the initial minimum. For $\Delta E>\lambda$ the crossing lies at $x_c<0$, on the side of the initial minimum away from the captured one. The atoms must then first move away from their final positions, and the barrier grows with the energy to be released. For $\Delta E<-\lambda$ the crossing lies beyond the captured minimum.

\subsection*{Several vibrational modes}

The formula survives when many modes relax, provided both states share the same positive-definite force-constant matrix $K$. Let $\mathbf x$ and $\mathbf d$ replace $x$ and $d$, and let $\lambda=\frac12\mathbf d^{T}K\mathbf d$. The quadratic terms cancel as before, and the crossing points form the plane
\begin{equation}
\mathbf d^{T}K\mathbf x=\lambda-\Delta E. \label{eq:plane}
\end{equation}
The barrier is the minimum of $\frac12\mathbf x^{T}K\mathbf x$ on this plane. With a Lagrange multiplier $\mu$, stationarity requires $K\mathbf x=\mu K\mathbf d$. Since $K$ is invertible, $\mathbf x=\mu\mathbf d$. Inserting this into Eq.~\eqref{eq:plane} gives $2\lambda\mu=\lambda-\Delta E$, and therefore
\begin{equation}
E_b=\tfrac12\mu^2\mathbf d^{T}K\mathbf d=\lambda\mu^2
=\frac{(\lambda-\Delta E)^2}{4\lambda}. \label{eq:modes}
\end{equation}
The energy is convex, so this stationary point is the minimum. It lies on the straight line through the two minima, which justifies using a single coordinate along that line for the barrier.

\section{What the barrier means for a rate}

Suppose the electronic coupling $V$ between the states is weak and independent of $x$, and the atoms in state $i$ are in thermal equilibrium. In atomic units Fermi's golden rule, with the atoms treated as slow classical variables, gives the rate
\begin{equation}
W=2\pi|V|^2\rho_{\rm cl},\qquad
\rho_{\rm cl}=\langle\delta(E_i-E_f)\rangle. \label{eq:golden}
\end{equation}
The average is over the Boltzmann distribution in the initial well. There $x$ is Gaussian with mean zero and variance $k_BT/k$. By Eq.~\eqref{eq:gap} the gap is Gaussian too, with mean $\Delta E-\lambda$ and variance
\begin{equation}
\sigma^2=(kd)^2\frac{k_BT}{k}=kd^2k_BT=2\lambda k_BT. \label{eq:variance}
\end{equation}
Its probability density at zero gap is
\begin{align}
\rho_{\rm cl}
&=\frac{1}{\sqrt{2\pi\sigma^2}}
\exp\left[-\frac{(\Delta E-\lambda)^2}{2\sigma^2}\right]\nonumber\\
&=\frac{e^{-E_b/k_BT}}{\sqrt{4\pi\lambda k_BT}}. \label{eq:rhocl}
\end{align}
The barrier thus appears as the Boltzmann cost of a thermal fluctuation that closes the gap.

An Arrhenius plot does not return $E_b$ directly. With $\beta=1/k_BT$, the temperature-dependent part of $\ln\rho_{\rm cl}$ is $\frac12\ln\beta-\beta E_b$, so
\begin{equation}
-\frac{d\ln\rho_{\rm cl}}{d\beta}=E_b-\tfrac12k_BT. \label{eq:slope}
\end{equation}
When $E_b<k_BT/2$ the slope is negative, and in this model capture becomes slower on heating.

\subsection*{Quantised vibrations}

For one mode of mass $M$ and angular frequency $\omega=\sqrt{k/M}$, capture without light converts $\Delta E$ into $p=\Delta E/\omega$ phonons; we take $p$ to be a non-negative integer. The initial vibrational level $n$ is then degenerate with the final level $n+p$. These matches are spaced by $\omega$. If each is smoothed over a width of order $\omega$, for instance by phonon dispersion (much narrower lines would make the rate depend sharply on whether $p$ is an integer), the density corresponding to $\rho_{\rm cl}$ is
\begin{equation}
\rho_{\rm q}=\frac1\omega\sum_{n=0}^{\infty}
(1-e^{-\omega/k_BT})e^{-n\omega/k_BT}
\left|\langle n+p|D|n\rangle\right|^2. \label{eq:quantum}
\end{equation}
Here $D=\exp[\sqrt S(a^\dagger-a)]$ displaces an oscillator by $d$, $a$ is the lowering operator, and $S=\lambda/\omega$ is the Huang--Rhys factor. Reversing the displacement changes only the signs of the overlaps, not their squares.

At zero temperature only $n=0$ contributes. Writing $D=e^{-S/2}e^{\sqrt S a^\dagger}e^{-\sqrt S a}$ and using $a|0\rangle=0$ gives
\begin{equation}
\rho_{\rm q}(T=0)=\frac{e^{-S}S^p}{\omega\,p!}. \label{eq:zeroT}
\end{equation}
This is finite, whereas $\rho_{\rm cl}$ vanishes for $E_b>0$. Capture at low temperature is therefore not thermally activated. It relies on the zero-point spread of the nuclei, which amounts to tunnelling when $E_b$ exceeds the zero-point energy $\omega/2$. The barrier still sets the scale near the peak of the Poisson distribution. There it is close to a Gaussian of mean and variance $S$, and $(p-S)^2/2S=2E_b/\omega$, so $\rho_{\rm q}(0)\approx e^{-2E_b/\omega}/\sqrt{2\pi\lambda\omega}$. This is Eq.~\eqref{eq:rhocl} with $k_BT$ replaced by $\omega/2$. For $S=12.5$ it holds to about 10\% for $p$ from 6 to 18 and is too small by a factor of $2.2$ at $p=24$.

The temperature scale follows from the width of the gap distribution. Half of the mean oscillator energy is potential energy, so $\frac12k\langle x^2\rangle=\frac{\omega}{4}\coth(\omega/2k_BT)$. Multiplying $\langle x^2\rangle$ by $(kd)^2$ gives the quantum variance
\begin{equation}
\sigma_{\rm q}^2=\lambda\omega\coth\frac{\omega}{2k_BT}. \label{eq:qvariance}
\end{equation}
It approaches $2\lambda k_BT$ when $k_BT\gg\omega/2$. This condition makes the two widths agree, but it does not by itself decide the accuracy of Eq.~\eqref{eq:rhocl}, which also depends on how far in the tail the zero gap lies. For $S=12.5$ and $p$ between 10 and 18, $\rho_{\rm q}$ and $\rho_{\rm cl}$ agree within about 15\% already at $k_BT=\omega/2$, whereas for $p=50$ the ratio $\rho_{\rm q}/\rho_{\rm cl}$ is still $3.5$ at $k_BT=2\omega$.

\section{A midgap trap in a GaAs laser on silicon}

GaAs-based lasers grown on silicon are studied as light sources for photonic circuits, and electron capture by deep traps can be a step in their nonradiative loss. We take rough values for a midgap trap: $M=72$ amu, near the mean atomic mass of GaAs, a phonon energy of $0.030$ eV, $d=0.22$ \AA\ and $\Delta E=0.72$ eV. They do not describe one identified defect.

The relation $k=M\omega^2$ gives $k=15.50$ eV/\AA$^2$. Equations~\eqref{eq:lambda}, \eqref{eq:xc} and \eqref{eq:barrier} then give
\begin{align}
\lambda&=\tfrac12(15.50)(0.22)^2=0.375\ \text{eV},\nonumber\\
x_c&=\frac{0.375-0.720}{(15.50)(0.22)}=-0.101\ \text{\AA},\nonumber\\
E_b&=\frac{(0.375-0.720)^2}{4(0.375)}=0.079\ \text{eV}. \label{eq:numbers}
\end{align}
The barrier is $0.0029$ hartree. The reverse barrier is $0.079+0.720=0.799$ eV, and the vertical energies are $0.345$ and $1.095$ eV. Because $\Delta E>\lambda$, the crossing lies outside the interval between the minima. With $\lambda$ held fixed, the barrier is $0.094$ eV at $\Delta E=0$, falls to $0.020$ eV at $0.20$ eV, vanishes at $0.375$ eV, and rises to $0.184$ eV at $0.90$ eV.

At 300 K, $k_BT=0.0259$ eV and the Boltzmann factor is $0.047$. The gap has a standard deviation of $0.139$ eV, so closing its mean value of $0.345$ eV takes a fluctuation of about $2.5$ standard deviations.

\subsection*{Tunnelling and temperature of use}

Here $S=12.5$ and $p=24$. The sum in Eq.~\eqref{eq:quantum} was evaluated with the matrix exponential of the displacement operator in a basis of 300 oscillator states. The ratio $\rho_{\rm q}/\rho_{\rm cl}$ is $99$ at 100 K, $2.9$ at 200 K, $1.41$ at 300 K and $1.14$ at 400 K. For these parameters the classical density is thus too small by less than a factor of $1.5$ at 300 and 400 K, but by about a hundred at 100 K.

At 300 K the classical approximation is worse for the slope than for the magnitude. Equation~\eqref{eq:slope} gives $0.066$ eV, while numerical differentiation of $\ln\rho_{\rm q}$ gives $0.039$ eV. For carriers at the band edge and a constant coupling, a barrier read from an Arrhenius plot near 300 K would be about half of $E_b$ in this example if the rate is plotted. A capture cross-section is the rate coefficient divided by a thermal velocity proportional to $T^{1/2}$, which lowers the slope by a further $k_BT/2$, to $0.026$ eV. Heating from 300 to 400 K, with the surfaces and coupling fixed, raises $\rho_{\rm cl}$ from $0.134$ to $0.249$ eV$^{-1}$, a factor of $1.9$. The quantum density rises from $0.189$ to $0.284$ eV$^{-1}$, a factor of $1.5$.

\subsection*{Unequal curvature and anharmonicity}

Let the final force constant be $(1+\eta)k$, with $d$ and $\Delta E$ fixed. At the old crossing the final curve rises by $\eta E_r$, since its height there was $E_r$. To first order this acts like a reduction of $\Delta E$ by the same amount. As $\partial E_b/\partial\Delta E=(\Delta E-\lambda)/(2\lambda)$,
\begin{equation}
\delta E_b\simeq-\eta\,\frac{\Delta E-\lambda}{2\lambda}\,E_r. \label{eq:curvature}
\end{equation}
For $\eta=0.1$ this is $-0.1(0.460)(0.799)=-0.037$ eV, nearly half the barrier. Solving for the crossing numerically gives $E_b=0.050$ eV for $\eta=0.1$ and $0.129$ eV for $\eta=-0.1$. The unequal changes show that higher orders in $\eta$ matter too.

Anharmonicity has a similar effect. We replace both wells by the Morse form $k(1-e^{-au})^2/(2a^2)$, where $u$ is the displacement from the respective minimum, and keep $k$, $d$ and $\Delta E$ fixed. The numerical crossing gives $0.040$ eV for $a=0.5$ \AA$^{-1}$ and $0.160$ eV for $a=-0.5$ \AA$^{-1}$. For positive $a$ the final well is steeper on the side facing the initial minimum. At $x=0$ it therefore lies higher and has a larger slope, so the gap to be closed is smaller and closes over a shorter distance.

\subsection*{Level shifts and carrier energy}

A shift of the trap level relative to the band edge changes $\Delta E$. Shifts of $-0.05$ and $+0.05$ eV give barriers of $0.058$ and $0.104$ eV at fixed $\lambda$. A carrier's kinetic energy also adds to the energy released. At the mean thermal value of a non-degenerate gas at 300 K, $\frac32k_BT=0.039$ eV, the barrier is $0.098$ eV.

A laser can hold a degenerate electron population. For a density $n_e=2\times10^{18}$ cm$^{-3}$ and a parabolic band of mass $m=0.067$ electron masses, the zero-temperature Fermi energy $(3\pi^2n_e)^{2/3}/(2m)$ is $0.086$ eV. An electron at that energy meets a barrier of $0.124$ eV. At 300 K the chemical potential of this bulk band is $0.079$ eV and the mean kinetic energy $0.068$ eV, which give barriers of $0.120$ and $0.114$ eV. The increase has this sign because $\Delta E>\lambda$; for $\Delta E$ well below $\lambda$, added kinetic energy would lower the barrier.

\subsection*{Comparison with a real device}

The chosen level lies near the middle of the GaAs gap, which is roughly $1.4$ eV at room temperature, and the phonon energy lies within the lattice spectrum. The Huang--Rhys factor of $12.5$ represents a strongly relaxing deep defect; a shallow level would have a much smaller one. Real defects do not have identical harmonic wells. The changes of curvature, anharmonicity and trap level above, made one at a time, move the barrier between about $0.04$ and $0.16$ eV. The displacement matters as much: with $k$ and $\Delta E$ fixed, $d=0.20$ \AA\ gives $0.136$ eV and $d=0.24$ \AA\ gives $0.042$ eV. The value $0.08$ eV therefore illustrates this trap model and does not predict the barrier of a particular defect. An absolute capture coefficient also needs the electronic matrix element and the effects of Coulomb attraction and screening. A full recombination rate needs hole capture as well, which has its own transition energy and barrier.

Numbers in the example were calculated in double precision.
